Maximum voltage drop on a uniformly loaded rail fed from both ends

**Q.** A metal strap carries the supply voltage across a block of logic. It is connected to the supply at both ends, and the circuits along it draw current. I know the total current I and the resistance R from one end to the other. Ohm's law gives IR, so why should the voltage drop be anything else?

**A.** IR would be the drop if the whole current I ran through the whole resistance R. Here no part of the strap carries all of I, and the current that enters at an end leaves bit by bit along the way. The current depends on position, so Ohm's law has to be applied to short pieces and added up.

Let the strap have length L, and let x run from 0 at the left end to L at the right end. I assume:

1. The resistance per length is constant, r = R/L.
2. The load is spread evenly, with current j = I/L drawn per length, whatever the local voltage.
3. Both ends are held at the same voltage V₀.
4. The currents are steady.

I is the sum of what enters at the two ends. The drop is u(x) = V₀ − V(x), positive where the strap lies below the supply. It concerns the supply strap alone; the ground return has a drop of its own.

**Q.** Then write the law for a short piece. I want to see the signs.

**A.** Let i(x) be the current in the strap, positive when it flows to the right. A piece of length dx receives i(x) from the left, passes i(x + dx) on to the right, and gives j dx to the circuits. Charge does not pile up in a steady state, so

i(x) = i(x + dx) + j dx, which gives di/dx = −j.

Since j is constant,

i(x) = i(0) − jx.

Current flows towards lower voltage. A positive i therefore makes V fall to the right, and u rise:

dV/dx = −r i, so du/dx = +r i.

**Q.** You still need i(0). I suppose you will say that each end supplies half, but that looks like an extra assumption.

**A.** It follows from the equal end voltages. Both ends have u = 0, so the changes of u along the strap must add up to zero:

0 = u(L) − u(0) = ∫₀ᴸ r [i(0) − jx] dx = r i(0) L − r j L²/2.

Using rL = R and jL = I, this reads

0 = R i(0) − IR/2, so i(0) = I/2.

The current is then

i(x) = I (1/2 − x/L).

At the right end i(L) = −I/2. The minus sign says that this current flows to the left, from the right-hand supply into the strap. Each end delivers I/2, and the strap current is zero at the middle.

**Q.** If no current flows at the middle, surely there is no drop there.

**A.** Zero current means zero slope of the voltage at that point. The drop itself is the sum of all the changes between the supply and that point. Integrating from the left end, where u = 0,

u(x) = ∫₀ˣ r I (1/2 − x′/L) dx′ = r I [x/2 − x²/(2L)].

Put r = R/L and write s = x/L for the fractional position:

u = IR (s/2 − s²/2) = (IR/2) s(1 − s).

This is a parabola, zero at both ends. Its slope with respect to s is IR(1/2 − s), which vanishes at s = 1/2. Its second derivative is −IR, which is negative, so the point is a maximum. There

u_max = (IR/2)(1/2)(1/2) = IR/8.

**Q.** An eighth is a small fraction. Can you get it without the integral, so that I see where each factor comes from?

**A.** Cut the strap at the middle. No current crosses the cut, so nothing changes. Each half now has one feed, carries a total load I/2, and has resistance R/2.

Follow the current of one small load from the feed to the place where it leaves. It contributes its own size times the resistance it passes through to the drop at the cut. The total is the half-load times the average resistance passed. The loads are evenly spread over the half, so their average distance from the feed is L/4, and the average resistance is R/4. Hence

u_max = (I/2)(R/4) = IR/8.

One factor 1/2 comes from sharing the current between two feeds, one from having to reach only the middle, and one from the current leaving gradually on the way.

**Q.** So if I remove one feed, I lose the first factor and the drop doubles?

**A.** You lose the first two. With the right end disconnected, i(L) = 0, so i(0) = I and i = I(1 − s). Integration gives

u = IR (s − s²/2).

The slope IR(1 − s) is positive until the far end, so the maximum lies there:

u(L) = IR(1 − 1/2) = IR/2.

That is four times IR/8, for the same strap and load. The current at the feed has doubled, and so has the distance to the worst point.

The same reasoning works in the other direction. Add a third feed at the centre, held at V₀, and keep the metal and the load unchanged. Each of the two spans is a strap fed from both ends, with load I/2 and resistance R/2. Its maximum drop is

(I/2)(R/2)/8 = IR/32.

At fixed load per length and fixed cross-section, the drop therefore goes as the square of the distance between feeds, as long as the feeds themselves stay at V₀.

**Q.** Real circuits do not draw current from every point of the metal. They connect at separate taps. Does the eighth survive?

**A.** Take N equal taps, each drawing I/N, at the centres of N equal cells. Tap k sits at s_k = (k − 1/2)/N. The arrangement is mirror-symmetric, so each end again supplies I/2.

The piece from the left end to the first tap has resistance R/(2N) and carries I/2. After m taps the remaining current is I/2 − mI/N, and each piece between taps has resistance R/N. The drop at tap k is therefore

u_k = (I/2)(R/2N) + Σ (I/2 − mI/N)(R/N), with m from 1 to k − 1.

The sum of m from 1 to k − 1 is k(k − 1)/2, so

u_k = IR [1/(4N) + (k − 1)/(2N) − k(k − 1)/(2N²)].

The first two terms combine to (k − 1/2)/(2N) = s_k/2. In the last term, k(k − 1) = (k − 1/2)² − 1/4, so it becomes −s_k²/2 + 1/(8N²). Thus

u_k = (IR/2) s_k(1 − s_k) + IR/(8N²).

Each tap lies above the continuous parabola by the same small amount. For odd N there is a tap at s = 1/2, and

u_max = (IR/8)(1 + 1/N²).

For even N the two central taps are at s = 1/2 ± 1/(2N), where s(1 − s) = 1/4 − 1/(4N²). The parabola then gives IR/8 − IR/(8N²), and the added term restores IR/8 exactly. A single tap, N = 1, gives IR/4, as it should: I/2 flows through R/2 from each side.

**Q.** Give me numbers for something one might build.

**A.** Take a copper strap in the upper wiring of a logic chip, with rough typical values: 200 µm between feeds, 1000 nm wide, 500 nm thick, and an effective resistivity of 2.2 µΩ cm at 300 K. The total load is 6.0 mA and the supply is 0.75 V. Since 2.2 µΩ cm is 2.2 × 10⁻⁸ Ω m,

R = (2.2 × 10⁻⁸ Ω m)(200 × 10⁻⁶ m) / [(1.0 × 10⁻⁶ m)(0.5 × 10⁻⁶ m)] = 8.8 Ω.

Then IR = (6.0 mA)(8.8 Ω) = 52.8 mV, and

u_max = 52.8 mV / 8 = 6.6 mV,

which is 0.88 % of the supply. At a quarter of the length the drop is (52.8 mV/2)(1/4)(3/4) = 4.95 mV, already three quarters of the maximum. With one feed removed the maximum would be 26.4 mV, and with a third feed at the centre 1.65 mV.

With 25 taps, the factor 1 + 1/625 raises 6.600 mV to 6.611 mV. Solving Kirchhoff's equations for that 25-tap ladder gives the same 6.611 mV. Treating the load as continuous costs 0.16 % here. That small figure belongs to taps at the cell centres. With the same 25 taps spaced evenly at s = k/26, the maximum is 1.04 × IR/8, or 6.86 mV, and the cost is 4 %.

**Q.** If the middle has the largest drop, is it also where the metal works hardest?

**A.** No. The current is largest at the ends, 3.0 mA, which gives a density of 0.60 MA/cm² in this cross-section. The heat per length is i²r, so it too is largest at the ends and vanishes at the middle. The total heat in the strap is

P = ∫₀ᴸ i² r dx = I²R ∫₀¹ (1/2 − s)² ds = I²R/12.

The last integral is 1/12 because (1/2 − s)³/3 changes by 1/24 + 1/24 in size between the limits. For the example, P = (6.0 mA)²(8.8 Ω)/12 = 26.4 µW.

To see whether this heat changes R, let it flow straight down through 1.0 µm of dielectric with thermal conductivity 0.3 W/(m K) to a layer held at the chip temperature. An upper strap may lie several µm above such a layer; the straight-down formula then overestimates badly, because the heat spreads sideways once the depth exceeds the strap width. Call the thickness b, the conductivity κ and the strap width w. At the ends the heat per length is (I/2)²R/L, and the temperature rise is

ΔT = (I/2)² R b/(L κ w) ≈ 1.3 K.

With a resistivity slope of 0.0068 µΩ cm/K, this raises the local resistivity by about 0.4 %. The estimate ignores sideways spreading and conduction along the copper, which would both lower ΔT at the ends, and heat from neighbouring wires, which would raise it.

**Q.** You used the resistivity at 300 K. A working chip is hotter than that.

**A.** Yes, and that matters far more than self-heating. At 378 K, the same slope gives

ρ = 2.2 + 0.0068 × 78 = 2.73 µΩ cm.

The drop is proportional to R, so it rises by 24 %, to 8.19 mV. I have taken the slope as that of bulk copper and assumed that the extra resistivity of a narrow wire does not change with temperature.

**Q.** The ends are not held at V₀ either. The current has to come up or down through vias.

**A.** Let each feed have resistance R_f. By symmetry each still carries I/2, so both ends of the strap sit lower by IR_f/2, and the parabola starts from there:

u_max = IR/8 + IR_f/2.

With R_f = 0.5 Ω the added term is (6.0 mA)(0.5 Ω)/2 = 1.5 mV, and the cold strap goes from 6.6 to 8.1 mV. The feed resistance is about 6 % of R, yet it adds 23 % to the drop. The reason is that each half of the current passes through the whole of R_f, but on average through only a quarter of R. The ratio of the two drops is therefore 4R_f/R.

**Q.** Suppose the two feeds have different voltages. Do I just add the difference?

**A.** Roughly half of it, if it is small. Let the right end be lower than the left by d, and measure u from the higher end. Now u(L) = d, so the earlier condition becomes

R i(0) − IR/2 = d, or i(0) = I/2 + d/R.

The extra current d/R runs through the whole strap and adds a straight line to the drop:

u = (IR/2) s(1 − s) + d s.

The slope IR(1/2 − s) + d vanishes at s = 1/2 + q, where q = d/(IR). This point lies on the strap if d ≤ IR/2. Insert it, using s(1 − s) = 1/4 − q²:

u_max = IR [1/8 − q²/2 + q/2 + q²] = IR/8 + d/2 + d²/(2IR).

For d = 2.0 mV this is 6.600 + 1.000 + 0.038 = 7.638 mV, and the worst point has moved towards the weaker feed. If d exceeds IR/2, the slope stays positive along the whole strap, and the lowest voltage is at the right end itself.

**Q.** My strongest objection is the even load. One busy block in the middle could ruin your result.

**A.** It can raise the drop by up to a factor of two. Keep the total I, but spread it evenly over the central fraction f of the length. The cut at the middle still works. In each half the loads extend from (1 − f)L/2 to L/2, so their average distance from the feed is (L/2)(1 − f/2). The average resistance passed is (R/2)(1 − f/2), and

u_max = (I/2)(R/2)(1 − f/2) = (IR/4)(1 − f/2).

For f = 1 this returns IR/8. For f = 1/2 it is 3IR/16, or 9.9 mV in the example, an increase of 50 %. As f goes to zero it approaches IR/4, or 13.2 mV.

**Q.** Could some less tidy pattern be worse than IR/4?

**A.** Not with the same total, equal end voltages and loads that only draw current. Take one load ΔI at fractional position a. It is fed through two resistances in parallel, Ra and R(1 − a), so the drop at the load is

ΔI · Ra · R(1 − a)/R = ΔI R a(1 − a) ≤ ΔI R/4.

Elsewhere its drop is smaller, because it falls linearly to zero at both ends. The equations are linear, so the drops of all loads add. At any point their sum is at most IR/4. For a strap whose ends are held at V₀, this gives a safe figure when the total current is known but its placement is not. Resistance in the feeds would raise it.

**Q.** You also let the circuits draw the same current however low the voltage gets.

**A.** Compare with loads that behave as resistors and would draw I in total at full voltage. The current drawn per length is then (I/L)(V/V₀). From dV/dx = −r i and di/dx = −(I/L)(V/V₀),

d²V/dx² = r (I/L)(V/V₀) = (IR/V₀) V/L².

Write g = √(IR/V₀). The solution that is symmetric about the middle and equals V₀ at both ends is

V = V₀ cosh[g(s − 1/2)] / cosh(g/2).

At the middle the numerator is V₀, so

u_max = V₀ [1 − 1/cosh(g/2)].

For small g, 1 − 1/cosh(g/2) is close to g²/8, and u_max returns to IR/8. The example has IR/V₀ = 0.0704, and the result is 6.55 mV, lower by 0.7 %. Such loads draw less where the voltage has sagged. The correction is small because the sag is small.

**Q.** And when the current is switched on quickly? A steady-state formula should fail there.

**A.** It needs another term. Let the strap have inductance M, spread evenly, and let the even load I(t) change with time. I neglect capacitance, so the load current still has to come through the strap at each instant. Then

∂u/∂x = (R/L) i + (M/L) ∂i/∂t, with i = i(0,t) − I(t)s.

Let c(t) = i(0,t) − I(t)/2 be the departure from equal sharing. Equal end voltages require Rc + M dc/dt = 0. If c starts at zero, it stays zero, and i = I(t)(1/2 − s) as before. Integrating to the middle, where ∫(1/2 − s)ds from 0 to 1/2 is 1/8,

u_mid = (IR + M dI/dt)/8.

Take roughly 0.5 pH/µm. This suits a strap about 2 µm above a return plane, or this strap's half of the loop it forms with a like ground strap some 5 µm away (the whole loop is then about twice as large). So M = 100 pH, and a ramp from zero to 6.0 mA in 100 ps. Then M dI/dt = 6.0 mV, and one eighth of it is 0.75 mV. At the end of the ramp the drop is 7.35 mV, 11 % above the steady value. On a real chip, capacitance near the circuits supplies part of a fast rise in current, so this figure holds only where that part is small.

**Q.** Then what would you expect of the strap in use, rather than on paper?

**A.** Uniform heating, equal vias and the ramp all leave the current pattern I(1/2 − s) unchanged. Their voltage drops are in series and add, with via resistance and inductance held at the values above:

8.19 + 1.50 + 0.75 = 10.44 mV,

which is 58 % above the 6.6 mV of the cold, ideal case. With inputs this rough, read it as about 10 mV. Crowding of the load towards the middle would come on top of that.

Set beside real chips, the dimensions, resistivity and supply are rough typical values for a strap in upper copper wiring. The end current density of 0.60 MA/cm² is of the same order as 1 MA/cm², a rough scale for wear of the metal by the current. The actual limit depends on temperature and required lifetime, so it would have to be checked for this strap. Of the single departures estimated above with both feeds in place, and for the values I chose, an uneven load has the largest effect: crowding it into the middle half raises the drop by 50 %, and the bound for any placement is 100 %. The order depends on those values: milder crowding (f = 0.8) adds only 20 %, while a 6 mV difference between the feeds or a 20 ps ramp would each add more than 50 %. A strap may also be tied to crossing straps in a grid, which lets current enter or leave along the way. The single-strap model leaves that out, and I have not estimated its effect here.

**Q.** And the ground side?

**A.** The current must return. If the ground strap has the same resistance, feeds and load pattern, its middle rises by IR/8 while the supply strap's middle falls by IR/8. The circuits there lose the sum, IR/4, or 13.2 mV for the cold, ideal pair. This equals the figure for a single strap with all its load at the centre, but it has a different origin: two straps, each with an even load. A voltage budget should say which of the two it means.

The values used here, with their units, are collected in the numerical output.

Computed results

```
INPUTS (rough typical values)
Length between feeds: 200 um
Width: 1000 nm
Thickness: 500 nm
Effective resistivity at 300 K: 2.2 microohm cm
Total load current: 6.0 mA
Supply voltage: 0.75 V
Number of taps: 25 (count)
RESULTS
End-to-end resistance R: 8.800 ohm
Product I*R: 52.800 mV
Current entering at each end: 3.000 mA
Maximum drop I*R/8: 6.600 mV
Share of supply: 0.880 %
Drop at quarter point: 4.950 mV
Drop if fed at one end only: 26.400 mV
Drop with third feed at centre: 1.650 mV
Current density at the ends: 0.600 MA/cm2
Heat in the rail: 26.400 uW
NEGLECTED EFFECTS (maximum drop, change from I*R/8)
Resistivity slope: 0.0068 microohm cm/K
Temperature of use: 378 K
Hot rail: 8.191 mV (+24.11 %)
Via resistance at each feed: 0.5 ohm
With feed vias: 8.100 mV (+22.73 %)
Voltage difference between ends: 2.0 mV
Unequal ends, below higher end: 7.638 mV (+15.73 %)
Load crowded into middle half: 9.900 mV (+50.00 %)
All load at the centre: 13.200 mV (+100.00 %)
Discrete taps, from ladder: 6.611 mV (+0.16 %)
Ohmic instead of constant load: 6.552 mV (-0.73 %)
Rail inductance per length: 0.5 pH/um
Rail inductance: 100 pH
Time of ramp from zero to full load: 100 ps
At the end of the ramp: 7.350 mV (+11.36 %)
Dielectric thickness below strap: 1.0 um
Dielectric thermal conductivity: 0.3 W/(m K)
Self-heating at the ends: 1.32 K
Resistivity rise from it: 0.41 %
Hot rail, feed vias and ramp together: 10.441 mV (+58.20 %)
```
